# Why silicon vapour can deposit as an amorphous solid

Silicon evaporated onto glass at about 500 K forms an amorphous film, although crystalline silicon has the lower free energy at that temperature. Nothing in this violates thermodynamics. The atoms arrive from a vapour whose free energy lies far above that of both solids, so condensation into either one is downhill. The crystal is merely further down.

This settles whether amorphous silicon may form. Why it forms in preference to the crystal is a question of rates: an atom that lands in a disordered arrangement must find the crystalline one before later atoms bury it. The two questions have different answers and different process controls.

## The free-energy condition

Let \(\mu_v\), \(\mu_c\) and \(\mu_a\) be the free energies per atom of the vapour, the crystal and the amorphous solid, all at the substrate temperature \(T\). Define

\[
\Delta\mu=\mu_v-\mu_c,\qquad \Delta g=\mu_a-\mu_c>0 .
\]

The first is the supersaturation relative to the crystal, and the second is the amorphous excess. Moving one atom from the vapour into bulk amorphous solid, at fixed temperature and vapour pressure, changes the free energy by

\[
\mu_a-\mu_v=(\mu_a-\mu_c)-(\mu_v-\mu_c)=-(\Delta\mu-\Delta g).
\]

Amorphous deposition is therefore downhill when \(\Delta\mu>\Delta g\). The same step into the crystal changes the free energy by \(-\Delta\mu\), which is lower by \(\Delta g\) whatever the pressure. Raising the supersaturation never makes the amorphous solid the more stable product.

The symbol \(\mu_a\) needs some care. An amorphous network is not in full equilibrium, so \(\mu_a\) refers to a network of given quality that keeps its character while atoms are exchanged with the vapour. I write \(\Delta g=\Delta h-T\Delta s\), with constant excess enthalpy \(\Delta h\) and entropy \(\Delta s\). A poorly relaxed network has a larger \(\Delta h\).

## From free energies to pressures

The algebra uses atomic units, so \(\hbar=1\); Boltzmann's constant \(k_B\) is kept. Treat the vapour as an ideal gas of \(N\) single atoms of mass \(m\) in volume \(V\). Its partition function is

\[
Z=\frac{q^N}{N!},\qquad q=\frac{wV}{\lambda^3},\qquad \lambda=\sqrt{\frac{2\pi}{mk_BT}},
\]

where \(w\) is the number of thermally available electronic states, counted as equal in energy. With \(F=-k_BT\ln Z\) and \(\ln N!\simeq N\ln N-N\),

\[
\mu_v=\frac{\partial F}{\partial N}=-k_BT\ln\frac{q}{N}
=k_BT\ln\frac{p\lambda^3}{w\,k_BT},
\]

where the last step uses \(N/V=p/(k_BT)\).

For the crystal, take the cohesive energy \(E_{coh}\), with zero-point motion included, and add the thermal free energy of Debye vibrations. Let \(u\) be the mode frequency divided by its maximum, and let \(x=\theta/T\), with \(\theta\) the Debye temperature. There are three modes per atom, with density \(9u^2\) on \(0<u<1\), so

\[
\mu_c=-E_{coh}+k_BT\int_0^1 9u^2\ln(1-e^{-xu})\,du .
\]

Integrate by parts, using \(9u^2=d(3u^3)/du\). The boundary term at \(u=0\) vanishes, and

\[
\int_0^1 9u^2\ln(1-e^{-xu})\,du
=3\ln(1-e^{-x})-\int_0^1\frac{3xu^3}{e^{xu}-1}\,du .
\]

Substituting \(t=xu\) in the last integral gives

\[
\mu_c=-E_{coh}+k_BT\left[3\ln(1-e^{-x})-D(x)\right],
\]
\[
D(x)=\frac{3}{x^3}\int_0^x\frac{t^3}{e^t-1}\,dt .
\]

The pressure-volume work of the solids is neglected at these low pressures.

The crystal's equilibrium pressure \(p_c\) is found by setting \(\mu_v=\mu_c\):

\[
p_c=\frac{w\,k_BT}{\lambda^3}\,e^{\mu_c/(k_BT)} .
\]

Replacing \(\mu_c\) by \(\mu_a=\mu_c+\Delta g\) gives the equilibrium pressure over the amorphous solid:

\[
p_a=p_c\,e^{\Delta g/(k_BT)} .
\]

Since \(\mu_v\) depends on pressure through \(k_BT\ln p\), the supersaturation is

\[
\Delta\mu=\mu_v(p)-\mu_v(p_c)=k_BT\ln\frac{p}{p_c}.
\]

The condition \(\Delta\mu>\Delta g\) is thus the same as \(p>p_a\), and there are three regimes:

- For \(p<p_c\), both solids evaporate.
- For \(p_c<p<p_a\), the crystal grows and the amorphous solid evaporates.
- For \(p>p_a\), both can grow.

In the middle regime, vapour carries silicon from amorphous regions to crystalline ones. In the upper regime, thermodynamics alone does not exclude the amorphous product.

A separate calculation of \(p_a\) minimised the total free energy of a closed box containing gas and amorphous solid, by trying each possible number of gas atoms. At 1300 K, with the silicon parameters below, the box and the formula both gave \(1.432\times10^{-7}\) Torr. This tests the derivation, not the material inputs.

## From pressure to growth speed

A deposition beam is specified by its arrival rate. For a Maxwell gas the number of atoms striking unit area per unit time is the density times the mean of the positive normal velocity:

\[
J=\frac{p}{k_BT}\int_0^\infty v_z\sqrt{\frac{m}{2\pi k_BT}}\,
e^{-mv_z^2/(2k_BT)}\,dv_z .
\]

The integral of \(v_ze^{-mv_z^2/(2k_BT)}\) is \(k_BT/m\), so

\[
J=\frac{p}{k_BT}\sqrt{\frac{k_BT}{2\pi m}}
=\frac{p}{\sqrt{2\pi mk_BT}} .
\]

I assign to a beam the pressure that would give the same \(J\) at the substrate temperature. This assumes that arriving atoms stick and lose their excess kinetic energy to the solid.

At \(p=p_a\), arrival and evaporation balance on the amorphous surface. Its evaporation rate is therefore \(J(p_a)\), and it is taken to be unchanged when the arrival rate changes. With volume \(\Omega\) per atom, the growth speed is

\[
v=\Omega[J(p)-J(p_a)]
=\Omega J(p)\left[1-\frac{p_a}{p}\right]
=\Omega J(p)\left[1-e^{-(\Delta\mu-\Delta g)/(k_BT)}\right].
\]

The bracket changes sign at \(\Delta\mu=\Delta g\). Once the net drive is many times \(k_BT\), the bracket is close to one and the arrival rate sets the speed. Further supersaturation then changes the speed through \(J\) alone.

## How large the drive is for evaporated silicon

Take a growth speed of 1 Å/s on a 500 K substrate that offers no crystal seed. Rough material values are \(E_{coh}=4.6\) eV, \(\theta=640\) K, \(\Omega=20\) Å\(^3\), \(\Delta h=0.12\) eV and \(\Delta s=0.2k_B\). The electronic weight is set to \(w=9\).

At 500 K, \(k_BT=0.0431\) eV. The amorphous excess is

\[
\Delta g=0.12-0.2(0.0431)=0.111\ \text{eV}.
\]

The arrival rate is \(J=v/\Omega=1/20=0.05\) atoms per Å\(^2\) per second, which corresponds to an effective pressure of \(1.7\times10^{-6}\) Torr. The formulas above give \(\mu_v=-1.68\) eV and \(\mu_c=-4.67\) eV, so

\[
\Delta\mu=-1.68-(-4.67)=2.99\ \text{eV},
\]
\[
\Delta\mu-\Delta g=2.99-0.11=2.88\ \text{eV}.
\]

The supersaturation is about 290 kJ/mol and the amorphous excess about 11 kJ/mol. Condensing as amorphous solid gives up less than 4% of the free energy available from condensing as crystal.

The pressures make the same point. The model gives \(p_c\approx10^{-36}\) Torr and \(p_a\approx2\times10^{-35}\) Torr. A 0.1 eV change in cohesive energy moves each by a factor of about ten, but leaves their ratio, 13, unchanged. The actual beam lies about 30 orders of magnitude above the first and 29 above the second.

Heating narrows this margin, because the equilibrium pressures rise steeply. At the same growth flux, \(p_a\) reaches the effective pressure at 1405 K, and \(p_c\) reaches it at 1435 K. These are formal limits: a 0.1 eV change in cohesive energy moves both by about 30 K, and real amorphous silicon would crystallise or melt in this range. They show that the free-energy condition is not what ends amorphous growth at ordinary process temperatures.

## Why the atoms do not all choose the crystal

Consider a small disordered patch of \(n\) atoms at the growing surface. Suppose it orders at rate

\[
k=\nu e^{-E/(k_BT)},
\]

with attempt rate \(\nu\) and effective barrier \(E\). Neglect the energy of the boundary between the patch and its disordered surroundings. The crystalline patch is then lower in free energy by \(n\Delta g\), and detailed balance fixes the reverse rate as \(k'=ke^{-n\Delta g/(k_BT)}\). The probability \(P\) that the patch is disordered obeys

\[
\frac{dP}{dt}=-kP+k'(1-P),\qquad P(0)=1 .
\]

Its stationary value is \(P_{eq}=k'/(k+k')\), and the deviation from that value decays at rate \(k+k'\):

\[
P(t)=P_{eq}+(1-P_{eq})e^{-(k+k')t}.
\]

For \(n=10\) at 890 K, \(n\Delta g/(k_BT)\) is about 14, so \(k'/k\) is about \(10^{-6}\). Neglecting the reverse step leaves \(P(t)\simeq e^{-kt}\).

The neglected boundary limits what this model can represent. For an isolated, compact patch of ten atoms, a boundary energy of about 0.1 J/m\(^2\) would cancel the gain \(n\Delta g\), and with a larger one the patch would tend to disorder again. The model therefore assumes that ordered patches persist; it does not describe how a crystal nucleus becomes stable.

Take the burial time to be that needed to grow one layer, \(\tau=\Omega^{1/3}/v\). A compact ten-atom patch is nearly three layers thick, and using its full thickness would lower the crossover temperature found below by nearly 30 K. If burial stops surface ordering, the trapped disordered fraction is

\[
f=e^{-k\tau}.
\]

Half the patches are trapped when \(k\tau=\ln2\). Taking the logarithm of \(\nu\tau e^{-E/(k_BT_*)}=\ln2\) and solving for temperature gives

\[
T_*=\frac{E}{k_B\ln(\nu\tau/\ln2)} .
\]

Take \(\nu=10^{13}\) s\(^{-1}\) and \(E=2.4\) eV. The barrier is a model parameter for ordering without a seed, not a measured single-atom barrier. The layer thickness is 2.71 Å, so \(\tau=2.71\) s at 1 Å/s. At 500 K the ordering rate is \(6.4\times10^{-12}\) s\(^{-1}\), and the chance of ordering before burial is

\[
1-e^{-k\tau}\simeq k\tau
=(6.4\times10^{-12})(2.71)=1.7\times10^{-11}.
\]

In this model practically every patch is trapped. The crossover follows from

\[
T_*=\frac{2.4}{(8.617\times10^{-5})\ln(2.71\times10^{13}/0.693)}
\simeq890\ \text{K}.
\]

Barriers of 2.2 and 2.6 eV move it to 816 and 964 K. The crossover is therefore an illustration of scale, not a prediction to within tens of kelvin.

The separation between permission and selection can be illustrated within the model by changing the barrier alone. At 890 K and 1 Å/s, the net amorphous drive stays at 1.63 eV. Yet the disordered fraction is \(8\times10^{-5}\) for a 2.2 eV barrier and 0.95 for a 2.6 eV barrier. Identical free energies give nearly complete order in one case and nearly complete disorder in the other.

## Why the film survives

Burial need not be permanent. Where amorphous silicon touches a crystal, the boundary can advance into it. A rough law for its speed is

\[
u=u_0e^{-Q/(k_BT)},\qquad u_0=5\times10^{16}\ \text{Å/s},\quad Q=2.7\ \text{eV}.
\]

At 500 K this gives \(3\times10^{-11}\) Å/s. Extrapolated this far, the law implies about a million years to consume 1000 Å, even with a crystal already present. A 0.1 eV change in \(Q\) would change that time about tenfold. Without one, a crystal nucleus must form first.

At 815 K the front speed reaches 1 Å/s, equal to the chosen growth speed. Above that temperature, according to this law, a crystal seed could consume the film as fast as it is deposited. The real front speed also depends on the crystal face, doping and impurities, so the matching temperature is only approximate. This is below the 890 K patch crossover, so a seeded substrate can lose its amorphous film at a temperature where the patch model alone would retain much of the disorder.

## The same condition in silane deposition

In chemical vapour deposition the silicon reservoir is a reaction rather than a monatomic vapour:

\[
\mathrm{SiH_4\rightarrow Si+2H_2}.
\]

The free energy available for placing one silicon atom in the crystal is now

\[
\Delta\mu=\mu_{\mathrm{SiH_4}}-2\mu_{\mathrm{H_2}}-\mu_c .
\]

For each ideal gas, \(\mu_i=\mu_i^\circ+k_BT\ln(p_i/p^\circ)\), with \(p^\circ=1\) bar, or 750 Torr. Collecting the standard terms into \(\Delta\mu^\circ\),

\[
\Delta\mu=\Delta\mu^\circ+k_BT\ln\frac{p_{\mathrm{SiH_4}}}{p^\circ}
-2k_BT\ln\frac{p_{\mathrm{H_2}}}{p^\circ}
=\Delta\mu^\circ+k_BT\ln\frac{p_{\mathrm{SiH_4}}\,p^\circ}{p_{\mathrm{H_2}}^2}.
\]

The requirement for amorphous growth is still \(\Delta\mu>\Delta g\).

Take 800 K, 0.20 Torr silane and 0.02 Torr hydrogen. Rough constant reaction values are 0.3 eV of heat released and an entropy gain of 0.9 meV/K. Then

\[
\Delta\mu^\circ=0.3+800(0.0009)=1.02\ \text{eV},
\]

and the pressure term adds 0.89 eV. The total is 1.9 eV, against an amorphous excess of 0.11 eV.

Hydrogen reduces the drive. Setting \(\Delta\mu=\Delta g\) and solving for its pressure gives the point where amorphous growth stops:

\[
p_{\mathrm{H_2}}=\sqrt{p_{\mathrm{SiH_4}}\,p^\circ\,
e^{(\Delta\mu^\circ-\Delta g)/(k_BT)}} .
\]

With silane held at 0.20 Torr, this is about \(9\times10^3\) Torr. For the crystal, with \(\Delta g\) replaced by zero, it is about \(2\times10^4\) Torr. Both lie far above the chosen hydrogen pressure.

At 0.3 Å/s, and with the same assumed ordering barrier, the patch model traps 93% disorder. The crystallisation front, however, would move at 0.49 Å/s, faster than the film grows. An amorphous film under these conditions therefore depends on the absence of crystal seeds, including any ordered patches large enough to grow. The patch model leaves about 7% of patches ordered, but does not say whether they can act as seeds.

## What the bulk estimate leaves out

A thin film must also pay for its surface and its interface with the substrate. If their net cost is \(\Delta\sigma\) per area, a continuous film of thickness \(h\) changes the free energy per area by

\[
\frac{\Delta F}{A}=-\frac{h}{\Omega}(\Delta\mu-\Delta g)+\Delta\sigma .
\]

It becomes negative above

\[
h_*=\frac{\Omega\Delta\sigma}{\Delta\mu-\Delta g}.
\]

For an assumed cost of 0.1 eV/Å\(^2\) in the 500 K example, \(h_*=20(0.1)/2.88\simeq0.7\) Å, less than one layer. The cost spread over one layer is 0.74 eV per atom, still well below the 2.88 eV gain. Near \(\Delta\mu=\Delta g\), by contrast, \(h_*\) becomes large and the bulk condition no longer suffices for a thin film.

The other corrections are smaller:

- Counting all nine electronic states as equal underestimates \(\Delta\mu\) by at most 0.095 eV.
- Atoms from an 1800 K source bring 0.22 eV more kinetic energy each than atoms at 500 K. The model treats this as heat, and any brief help it gives to ordering is omitted.
- Condensation releases about 3.7 W/m\(^2\), enough to warm a black surface radiating from one side by 0.13 K. Radiation from the source is not included and must be assessed separately.

In practice, silicon evaporated onto glass near 500 K is amorphous, and low-pressure silane deposition on oxide changes from amorphous to polycrystalline at very roughly 850 K. The example's growth speeds and temperatures are in these regimes. The weakest assumption is that patches order independently with one barrier. Real crystallisation involves nucleation, and hydrogen can alter both the surface and the film. The 0.2 eV barrier changes above already move the crossover by about 75 K either way. A clean silicon crystal also supplies a template, so crystalline growth there is possible at temperatures where a film on glass is amorphous.

## Choosing the process conditions

When the net drive is far above \(k_BT\), as in both examples, adjusting supersaturation for its own sake is a poor way to select the phase. In the thermal processes treated here, the main controls are temperature, growth speed and seeding. Plasma deposition is different: diluting the silane with hydrogen is a common way to obtain a crystalline film there, through chemistry that this model omits.

For an amorphous film, keep the substrate cool enough that \(k\tau\ll1\), and avoid crystal seeds. A clean crystalline substrate can template crystalline growth even when the front through buried material is slow. A slow front also matters if the film is kept hot after deposition: at 750 K, the rough law above lets it cross 1000 Å in about 8 hours. Faster deposition helps by shortening \(\tau\). At 890 K, with temperature and barrier fixed, raising the speed from 1 to 10 Å/s raises the trapped fraction from 0.50 to 0.93. The supersaturation also rises, by \(k_BT\ln10\simeq0.18\) eV, but the drive was already ample; in the model the shorter burial time causes the change. These fractions count trapping at burial only. At 890 K the front law gives about 26 Å/s, so a crystal seed could still consume the film at either speed.

For a crystalline film, provide a clean template, raise the temperature or deposit more slowly. In principle one can also work between \(p_c\) and \(p_a\), where bulk amorphous silicon cannot grow, but the price is speed. At 1300 K, \(p_a\) is \(1.4\times10^{-7}\) Torr and \(p_a/p_c\) is about 2.4. Even at the upper edge of this window, atoms arrive at a rate equivalent to only about 0.05 Å/s, and evaporation from the crystal reduces the net growth to about 0.03 Å/s. At this temperature, deposition at 1 Å/s lies outside the window and must rely on ordering being faster than burial. In the patch model it is faster by a wide margin, so the window is not needed there. At 890 K, where half the patches would be trapped at 1 Å/s, staying inside the window would limit growth to less than \(10^{-9}\) Å/s. For evaporated silicon the window is therefore of little practical use.

The numerical output below lists the inputs and the main results.

## Calculated quantities

```
INPUTS (rough typical or model values)
cohesive energy 4.6 eV; Debye temperature 640 K
electronic weight 9; atomic volume 20 A^3
amorphous excess: enthalpy 0.12 eV, entropy 0.2 k_B
substrate 500 K; growth speed 1.0 A/s
ordering: attempts 1e+13 1/s, barrier 2.4 eV, patch 10 atoms
front: prefactor 5e+16 A/s, barrier 2.7 eV
EVAPORATED SILICON
thermal energy kT 0.0431 eV; wavelength 0.147 A
crystal chemical potential -4.668 eV
vapour chemical potential -1.680 eV
arrival flux 0.050 atoms/(A^2 s)
effective pressure 1.69e-06 Torr
equilibrium pressure, crystal 1.30e-36 Torr
equilibrium pressure, amorphous 1.72e-35 Torr
pressure ratio amorphous/crystal 13.3
supersaturation 2.988 eV = 288 kJ/mol
amorphous excess 0.111 eV = 10.7 kJ/mol
free energy released as amorphous 2.876 eV
formal temperature limit, amorphous 1405 K
formal temperature limit, crystal 1435 K
BOX TEST
at 1300 K, amorphous pressure: box 1.4324e-07 Torr, formula 1.4324e-07 Torr
KINETIC CHOICE
layer thickness 2.71 A; burial time 2.71 s
ordering rate at 500 K 6.44e-12 1/s
ordering probability before burial at 500 K 1.7e-11
half-trapping temperature 890 K
same for barriers 2.2 and 2.6 eV: 816 and 964 K
net amorphous drive at 890 K 1.628 eV
disordered fraction there, barrier 2.2 eV: 8.3e-05
disordered fraction there, barrier 2.6 eV: 0.950
disordered fraction there at 10 A/s: 0.933
SILANE DEPOSITION
heat released 0.3 eV; entropy gain 0.9 meV/K
800 K, silane 0.20 Torr, hydrogen 0.02 Torr, 0.3 A/s
standard drive 1.020 eV; pressure term 0.885 eV
supersaturation 1.905 eV; amorphous excess 0.106 eV
hydrogen that stops amorphous 9.25e+03 Torr
hydrogen that stops crystal 2.00e+04 Torr
disordered fraction at burial 0.934
NEGLECTED EFFECTS
surface and interface cost 0.1 eV/A^2: 0.74 eV per atom in one layer
thickness repaying that cost 0.70 A
electronic weight: supersaturation higher by at most 0.095 eV
hot beam from 1800 K: extra kinetic energy 0.224 eV per atom
condensation heat 3.69 W/m^2; warming 0.13 K (black, one side)
front speed at 500 K 3.0e-11 A/s; 1000 A takes 1.0e+06 years
front speed at 800 K 0.49 A/s
front matches 1.0 A/s growth at 815 K
```
